# Potential Alignment and the Formation Energy of a Charged Vacancy: test program

```python
"""Result under test: the formation energy of a vacancy of charge q,
    E_f = E_D - E_B + mu + q*(eps_V + E_F + dV),
does not depend on the electrostatic zeros of the defect and bulk cells,
whereas the same sum without dV does when q is not zero.
E_D, E_B: total energies of defect and bulk cells; mu: energy of the removed
neutral atom; eps_V: bulk valence edge; E_F: Fermi level above that edge;
dV: electron potential energy far from the vacancy minus that of the bulk.
Model: periodic chain of anions and cations (charge +1 each), Hartree level.
Unit charges interact by a Gaussian of finite range, so a true common zero
exists. Each anion also has a short-range attractive well for electrons.
Energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import erfc

KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
PERIOD, POINTS = 0.5, 16
STEP = PERIOD / POINTS
PAIR_HEIGHT, PAIR_RANGE = 2.0, 0.20
WELL_DEPTH, WELL_RANGE = 8.0, 0.08
PAIR_INTEGRAL = PAIR_HEIGHT * PAIR_RANGE * np.sqrt(2 * np.pi)
WELL_INTEGRAL = WELL_DEPTH * WELL_RANGE * np.sqrt(2 * np.pi)
FERMI, TEMPERATURE, PERMITTIVITY = 2.0, 1000.0, 9.0
CHARGE = 1


def ring_gaussian(distance, length, width):
    nearest = (distance + length / 2) % length - length / 2
    return np.exp(-nearest**2 / (2 * width**2))


def solve(cells, kind, electrons, zero=0.0, background=0.0, push=0.0):
    """Self-consistent Hartree solution; 'zero' is added per electron and
    subtracted per unit positive charge; 'background' is a uniform charge."""
    length, size = cells * PERIOD, cells * POINTS
    x = STEP * np.arange(size)
    anions = PERIOD * np.arange(cells)
    cations = anions + PERIOD / 2
    if kind == "vacancy":
        anions = anions[1:]
        cations[0] += push
        cations[-1] -= push
    elif kind == "atom":
        anions, cations = anions[:1], cations[:0]
    ions = np.concatenate([anions, cations])
    pair = PAIR_HEIGHT * ring_gaussian(x[:, None] - x, length, PAIR_RANGE)
    fixed = np.full(size, zero - PAIR_INTEGRAL * background / length)
    fixed -= PAIR_HEIGHT * ring_gaussian(
        x[:, None] - ions, length, PAIR_RANGE).sum(axis=1)
    fixed -= WELL_DEPTH * ring_gaussian(
        x[:, None] - anions, length, WELL_RANGE).sum(axis=1)
    ion_pairs = PAIR_HEIGHT * ring_gaussian(
        ions[:, None] - ions, length, PAIR_RANGE)
    ion_energy = 0.5 * (ion_pairs.sum() - np.trace(ion_pairs))
    ion_energy += (PAIR_INTEGRAL * background
                   * (len(ions) + background / 2) / length)
    ion_energy -= zero * (len(ions) + background)
    wave = 2 * np.pi * np.fft.fftfreq(size, STEP)
    kinetic = KINETIC * np.fft.ifft(
        wave[:, None]**2 * np.fft.fft(np.eye(size), axis=0), axis=0).real
    kinetic = (kinetic + kinetic.T) / 2
    full = int(electrons // 2)
    rest = electrons - 2 * full
    occupation = np.array([2.0] * full + ([rest] if rest > 1e-12 else []))
    count = len(occupation)
    density = np.full(size, electrons / length)
    for _ in range(300):
        potential = fixed + STEP * pair @ density
        levels, orbitals = eigh(kinetic + np.diag(potential),
                                subset_by_index=[0, count])
        orbitals = orbitals / np.sqrt(STEP)
        new = orbitals[:, :count]**2 @ occupation
        if np.max(np.abs(new - density)) < 1e-9:
            break
        density = density + 0.6 * (new - density)
    else:
        raise RuntimeError("self-consistency not reached")
    energy = (occupation @ levels[:count] - STEP * potential @ new
              + STEP * fixed @ new + 0.5 * STEP**2 * new @ pair @ new
              + ion_energy)
    return dict(energy=energy, potential=potential, edge=levels[count - 1],
                gap=levels[count] - levels[count - 1], pair=pair,
                orbitals=orbitals[:, :count], cells=cells)


def bulk_cell(cells, zero=0.0):
    return solve(cells, "bulk", 2 * cells, zero)


def vacancy_cell(cells, zero=0.0, **options):
    return solve(cells, "vacancy", 2 * (cells - 1), zero, **options)


def far_offset(defect, bulk):
    """Difference of potentials averaged over the period farthest away."""
    start = defect["cells"] * POINTS // 2 - POINTS // 2
    window = slice(start, start + POINTS)
    return np.mean(defect["potential"][window] - bulk["potential"][window])


def formation(defect, bulk, offset, charge=CHARGE):
    return (defect["energy"] - bulk["energy"] + atom["energy"]
            + charge * (bulk["edge"] + FERMI + offset))


CELLS = 12
LENGTH = CELLS * PERIOD
atom = solve(CELLS, "atom", 1)
bulk0, defect0 = bulk_cell(CELLS), vacancy_cell(CELLS)
reference = formation(defect0, bulk0, 0.0)
assert bulk0["gap"] > FERMI and defect0["gap"] > 0.5

# With a common zero, the far region must itself return to the bulk potential.
common_offset = far_offset(defect0, bulk0)
assert abs(common_offset) < 1e-3

# Independent zeros: each case is solved again from the start.
cases = [("common zero", 0.0, 0.0),
         ("zero mean", -defect0["potential"].mean(),
          -bulk0["potential"].mean()),
         ("unrelated", 1.5, -0.7)]
rows = []
for name, zero_d, zero_b in cases:
    defect, bulk = vacancy_cell(CELLS, zero_d), bulk_cell(CELLS, zero_b)
    offset = far_offset(defect, bulk)
    raw = formation(defect, bulk, 0.0)
    aligned = formation(defect, bulk, offset)
    assert abs(defect["energy"] - defect0["energy"] + CHARGE * zero_d) < 1e-6
    assert abs(bulk["energy"] - bulk0["energy"]) < 1e-6
    assert abs(bulk["edge"] - bulk0["edge"] - zero_b) < 1e-6
    assert abs(raw - reference - CHARGE * (zero_b - zero_d)) < 1e-6
    assert abs(aligned - reference) < 1e-3
    centre = CELLS * POINTS // 2
    marker = defect["potential"][centre] - bulk["potential"][centre]
    assert abs(marker - offset) < 1e-3
    rows.append((name, zero_d, zero_b, defect, bulk, offset, raw, aligned))
assert np.ptp([row[7] for row in rows]) < 1e-6
assert np.ptp([row[6] for row in rows]) > 1.0

# A neutral vacancy needs no alignment for invariance.
neutral = [solve(CELLS, "vacancy", 2 * CELLS - 1, z) for z in (0.0, 1.5)]
neutral_raw = [formation(neutral[0], bulk0, 0.0, 0),
               formation(neutral[1], rows[2][4], 0.0, 0)]
assert abs(neutral_raw[0] - neutral_raw[1]) < 1e-6

# Removing a small charge from the valence edge measures the reservoir energy.
# The one-sided difference has an error proportional to the removed charge.
removed = 0.01
emptied = solve(CELLS, "bulk", 2 * CELLS - removed, -0.7)
reservoir = (rows[2][4]["energy"] - emptied["energy"]) / removed
assert abs(reservoir - rows[2][4]["edge"]) < 2e-3

# Size dependence when every cell is given zero mean potential.
sizes = []
for cells in (8, 12, 16):
    d, b = vacancy_cell(cells), bulk_cell(cells)
    d = vacancy_cell(cells, -d["potential"].mean())
    b = bulk_cell(cells, -b["potential"].mean())
    offset = far_offset(d, b)
    predicted = -(WELL_INTEGRAL - CHARGE * PAIR_INTEGRAL) / (cells * PERIOD)
    assert abs(offset - predicted) < 2e-3
    sizes.append((cells * PERIOD, offset, predicted,
                  formation(d, b, 0.0), formation(d, b, offset)))
assert abs(sizes[2][4] - sizes[1][4]) < 1e-3
assert abs(sizes[2][3] - sizes[2][4]) < abs(sizes[0][3] - sizes[0][4])

# A neutralizing background removes the response of the energy to the zero.
filled = [vacancy_cell(CELLS, z, background=-CHARGE) for z in (0.0, 1.5)]
filled_aligned = [formation(d, bulk0, far_offset(d, bulk0)) for d in filled]
self_term = CHARGE**2 * PAIR_INTEGRAL / (2 * LENGTH)
assert abs(filled[0]["energy"] - filled[1]["energy"]) < 1e-6
assert abs(filled_aligned[1] - filled_aligned[0] - CHARGE * 1.5) < 1e-6
assert abs(filled_aligned[0] - reference - self_term) < 1e-3


def exchange(state):
    matrix = state["orbitals"] @ state["orbitals"].T
    return -STEP**2 * np.sum(matrix**2 * state["pair"]), matrix


# First-order exchange omitted by the Hartree model.
bulk_exchange, bulk_matrix = exchange(bulk0)
top = bulk0["orbitals"][:, -1]
edge_exchange = -STEP**2 * top @ (bulk_matrix * bulk0["pair"]) @ top
exchange_change = (exchange(defect0)[0] - bulk_exchange
                   + 0.5 * exchange(atom)[0] + CHARGE * edge_exchange)
shift = 0.02
moved = [vacancy_cell(CELLS, push=s)["energy"] - defect0["energy"]
         for s in (shift, -shift)]


def madelung(split):
    """Point charge in a unit cube with uniform neutralizing background."""
    n = np.arange(-6, 7)
    square = sum(g**2 for g in np.meshgrid(n, n, n)).ravel()
    square = square[square > 0].astype(float)
    radius, wave2 = np.sqrt(square), 4 * np.pi**2 * square
    potential = np.sum(erfc(split * radius) / radius)
    potential += 4 * np.pi * np.sum(np.exp(-wave2 / (4 * split**2)) / wave2)
    return -(potential - np.pi / split**2 - 2 * split / np.sqrt(np.pi))


constant = madelung(2.0)
assert abs(constant - madelung(3.0)) < 1e-8


def image_energy(charge, edge):
    return constant * charge**2 * COULOMB / (2 * PERMITTIVITY * edge)


thermal = const.k * TEMPERATURE / const.e
mean_error = rows[1][6] - reference

print(f"period {PERIOD} nm; cells {CELLS}; length {LENGTH:.1f} nm")
print(f"pair interaction: height {PAIR_HEIGHT} eV, range {PAIR_RANGE} nm")
print(f"anion well: depth {WELL_DEPTH} eV, range {WELL_RANGE} nm")
print(f"pair integral {PAIR_INTEGRAL:.4f} eV nm")
print(f"well integral {WELL_INTEGRAL:.4f} eV nm")
print(f"vacancy charge +{CHARGE} e; E_F above valence edge {FERMI} eV")
print(f"bulk gap {bulk0['gap']:.4f} eV")
print(f"charged vacancy: lowest empty minus highest filled "
      f"{defect0['gap']:.4f} eV")
print(f"bulk energy E_B {bulk0['energy']:.4f} eV")
print(f"removed atom energy mu {atom['energy']:.4f} eV")
print(f"far offset with common zero {common_offset:.1e} eV")
print(f"reference formation energy {reference:.4f} eV")
for name, zero_d, zero_b, defect, bulk, offset, raw, aligned in rows:
    print(f"[{name}] c_D {zero_d:.4f} eV, c_B {zero_b:.4f} eV")
    print(f"  E_D {defect['energy']:.4f} eV, eps_V {bulk['edge']:.4f} eV")
    print(f"  dV {offset:.4f} eV, unaligned E_f {raw:.4f} eV, "
          f"aligned {aligned:.4f} eV")
print(f"neutral vacancy, two choices of zeros: {neutral_raw[0]:.4f}, "
      f"{neutral_raw[1]:.4f} eV")
print(f"reservoir test: removed charge {removed} e")
print(f"  energy per electron {reservoir:.4f} eV, "
      f"valence edge {rows[2][4]['edge']:.4f} eV")
print("zero-mean cells: length, dV, predicted dV, unaligned, aligned E_f")
for row in sizes:
    print(f"  {row[0]:.1f} nm, " + ", ".join(f"{v:.4f}" for v in row[1:])
          + " eV")
print(f"background, c_D = 0 and 1.5 eV: E_D {filled[0]['energy']:.4f}, "
      f"{filled[1]['energy']:.4f} eV")
print(f"  aligned E_f {filled_aligned[0]:.4f}, "
      f"{filled_aligned[1]:.4f} eV")
print(f"  background self-energy term {self_term:.4f} eV")
print(f"temperature {TEMPERATURE:.0f} K; thermal energy {thermal:.4f} eV")
print(f"zero-mean alignment error {mean_error:.4f} eV")
print(f"  concentration factor at fixed E_F "
      f"{np.exp(-mean_error / thermal):.3f}")
print(f"neglected exchange, first order in E_f {exchange_change:.4f} eV")
print(f"neighbours moved {shift} nm outward, inward: "
      f"{moved[0]:.4f}, {moved[1]:.4f} eV")
print(f"cubic Madelung constant {constant:.4f}; "
      f"rough permittivity {PERMITTIVITY:.0f}")
print(f"image energy, +1 e, {LENGTH:.1f} nm cube: "
      f"{image_energy(1, LENGTH):.4f} eV")
print(f"image energy, +2 e, rough 1.0 nm oxide cube: "
      f"{image_energy(2, 1.0):.4f} eV")
print("all assertions hold")
```

Running it gives:

```
period 0.5 nm; cells 12; length 6.0 nm
pair interaction: height 2.0 eV, range 0.2 nm
anion well: depth 8.0 eV, range 0.08 nm
pair integral 1.0027 eV nm
well integral 1.6042 eV nm
vacancy charge +1 e; E_F above valence edge 2.0 eV
bulk gap 3.8485 eV
charged vacancy: lowest empty minus highest filled 2.9745 eV
bulk energy E_B -124.1053 eV
removed atom energy mu -5.2132 eV
far offset with common zero -1.7e-06 eV
reference formation energy 3.0017 eV
[common zero] c_D 0.0000 eV, c_B 0.0000 eV
  E_D -113.9722 eV, eps_V -3.9182 eV
  dV -0.0000 eV, unaligned E_f 3.0017 eV, aligned 3.0017 eV
[zero mean] c_D 3.1082 eV, c_B 3.2085 eV
  E_D -117.0804 eV, eps_V -0.7097 eV
  dV -0.1003 eV, unaligned E_f 3.1020 eV, aligned 3.0017 eV
[unrelated] c_D 1.5000 eV, c_B -0.7000 eV
  E_D -115.4722 eV, eps_V -4.6182 eV
  dV 2.2000 eV, unaligned E_f 0.8017 eV, aligned 3.0017 eV
neutral vacancy, two choices of zeros: 4.4032, 4.4032 eV
reservoir test: removed charge 0.01 e
  energy per electron -4.6191 eV, valence edge -4.6182 eV
zero-mean cells: length, dV, predicted dV, unaligned, aligned E_f
  4.0 nm, -0.1507, -0.1504, 3.1521, 3.0014 eV
  6.0 nm, -0.1003, -0.1003, 3.1020, 3.0017 eV
  8.0 nm, -0.0752, -0.0752, 3.0769, 3.0017 eV
background, c_D = 0 and 1.5 eV: E_D -114.0557, -114.0557 eV
  aligned E_f 3.0852, 4.5852 eV
  background self-energy term 0.0836 eV
temperature 1000 K; thermal energy 0.0862 eV
zero-mean alignment error 0.1003 eV
  concentration factor at fixed E_F 0.312
neglected exchange, first order in E_f -0.8221 eV
neighbours moved 0.02 nm outward, inward: -0.1563, 0.1815 eV
cubic Madelung constant 2.8373; rough permittivity 9
image energy, +1 e, 6.0 nm cube: 0.0378 eV
image energy, +2 e, rough 1.0 nm oxide cube: 0.9079 eV
all assertions hold
```
